# A cancellation-free surface field for the MOS capacitor near flat band

## A case that can be solved by inspection

Take p-type silicon in which holes are the only mobile carriers, and bend its bands very slightly at the oxide interface. Let $\psi(x)$ be the electrostatic potential at depth $x$, measured from the neutral bulk, and let $v=\psi/V_t$ with $V_t=kT/q$. The hole density is $p_0e^{-v}$ and the fixed acceptor density is $p_0$, so the charge density is $qp_0(e^{-v}-1)\approx -qp_0v$. Poisson's equation, $\psi''=-\rho/\varepsilon$, becomes

$$
L^2v''=v,\qquad L=\sqrt{\frac{\varepsilon V_t}{qp_0}} .
$$

The solution that vanishes in the bulk is $v=u\,e^{-x/L}$, where $u=v(0)$ is the reduced surface potential. The field at the surface, counted positive when it points into the silicon, is

$$
E_s=-V_tv'(0)=\frac{V_t}{L}\,u .
$$

Nothing singular happens at small $u$: halving the potential halves the field.

The usual nonlinear formula for the same system is $|E_s|=(V_t/L)\sqrt{2g(u)}$ with $g(u)=e^{-u}+u-1$. For $u=10^{-8}$ the true value of $g$ is $5.0\times10^{-17}$, and the formula agrees with the linear result. Evaluated as written in double precision, however, $g$ comes out as zero, and so does the field. The physics is linear and harmless; the arithmetic has lost the answer. A good scheme should keep the nonlinear formula's range and recover the linear behaviour without special treatment.

## The formula to be evaluated

The full formula includes electrons. Assume a uniformly doped, non-degenerate semiconductor in equilibrium, with fully ionized acceptors of density $N_A$ and enough depth for a neutral bulk to remain beyond the space-charge layer. The carrier densities are $p=p_0e^{-v}$ and $n=n_0e^{v}$. Bulk neutrality requires $p_0-n_0=N_A$, so

$$
\rho=q(p-n-N_A)=q\left[p_0(e^{-v}-1)-n_0(e^{v}-1)\right].
$$

Insert this in Poisson's equation, divide by $qp_0/\varepsilon$, and write $r=n_0/p_0$:

$$
L^2v''=1-e^{-v}+r(e^{v}-1).
$$

Multiplication by $v'$ makes both sides total derivatives. The left side is $\tfrac12L^2(v'^2)'$. On the right, $1-e^{-v}$ is the derivative of $g(v)$ with respect to $v$, and $e^v-1$ is the derivative of $g(-v)=e^v-v-1$. Both $v$ and $v'$ vanish in the bulk, as do $g(v)$ and $g(-v)$, so the integration constant is zero:

$$
(Lv')^2=2\left[g(v)+r\,g(-v)\right].
$$

The right side is positive for every $v\ne0$. The slope therefore cannot change sign on the way to the bulk, and $v$ decays monotonically. Thus $v'(0)$ has the sign opposite to $u$, while $E_s=-V_tv'(0)$ has the sign of $u$:

$$
E_s=\operatorname{sgn}(u)\frac{V_t}{L}\sqrt{2\left[g(u)+r\,g(-u)\right]} .
$$

Positive $u$ repels holes (depletion, and eventually inversion); negative $u$ attracts them (accumulation).

## What the direct evaluation does

Expanding the exponential gives $g=u^2/2-u^3/6+\cdots$. The sum $e^{-u}+u$ is thus a number close to one whose useful content is its small distance from one. Double precision cannot store that distance finely. Its numbers are spaced by $2^{-53}=1.11\times10^{-16}$ between $1/2$ and $1$, and by $2^{-52}$ between $1$ and $2$.

Suppose the operations run from left to right: first the exponential, then the addition of $u$, then the subtraction of one. Near flat band the stored sum lies between $1/2$ and $2$, so it is an integer multiple of $2^{-53}$. Subtracting one from such a number is exact. The returned value is therefore $m\,2^{-53}$ with integer $m$.

Now let $0<g<2^{-54}$. If $m\le0$, the returned value is at least $g$ away from the true one. If $m\ge1$, the distance is at least $2^{-53}-g>2^{-54}>g$. In every case

$$
\frac{|m\,2^{-53}-g|}{g}\ge1 .
$$

The relative error is at least 100%. A better exponential routine cannot help, because the argument uses only the spacing of the stored sum. The condition $u^2/2<2^{-54}$ gives the threshold to leading order:

$$
|u|<2^{-26.5}=1.054\times10^{-8}.
$$

This is the precise sense in which all significant digits are lost near $u=10^{-8}$.

The form of the failure depends on the sign of $u$. For $u>0$ the exponential lies below one, and correct rounding changes it by at most $2^{-54}$. Before the addition is rounded, the sum is $1+g+\delta$ with $|\delta|\le2^{-54}$. This is less than $1+2^{-53}$, the midpoint to the next number above one, and greater than $1-2^{-54}$, the midpoint to the next number below. It rounds to one, and the result is zero. In 2000 random arguments between $10^{-9}$ and $1.05\times10^{-8}$, all 2000 results were zero.

For $u<0$ the exponential lies above one, where the spacing is twice as large, so $|\delta|$ can reach $2^{-53}$. The sum can now cross either midpoint. Of 2000 negative arguments with magnitudes in the same interval, 1525 gave zero, 317 a negative number and 158 a positive one. A negative result has no real square root, so for $r=0$ a solver approaching flat band from accumulation may receive an invalid number instead of a small field. For any $r>0$, however small, the depletion side is exposed as well: there the computed $g(u)$ is exactly zero, and the sign under the root is that of the computed $g(-u)$, which can be negative.

Above the threshold the digits return slowly. For $|u|\le1/2$, rounding the exponential and rounding the sum each contribute at most $2^{-53}$ if the exponential is correctly rounded. The absolute error of $g$ is then at most $2^{-52}$, and division by $g\approx u^2/2$ gives

$$
\frac{|\Delta g|}{g}\lesssim\frac{2^{-51}}{u^2}.
$$

In samples of both signs with $10^{-8}\le|u|\le0.5$, the largest absolute error was $0.986\times2^{-52}$. At $u=10^{-6}$ the measured relative error of $g$ was $8.9\times10^{-5}$, and at $10^{-4}$ it was $2.0\times10^{-8}$. The square root halves a small relative error, but it cannot restore a result that is already zero.

## Three repairs that do not go far enough

**Change the order of addition.** In $(e^{-u}-1)+u$ the final result is no longer confined to the coarse grid. The exponential has already been rounded, though, with an error of up to $2^{-54}=5.6\times10^{-17}$ for $u>0$. This is as large as $g$ itself near $u=10^{-8}$. Among 2000 arguments between $0.9\times10^{-8}$ and $1.05\times10^{-8}$, the worst relative error was 1.35. Some arguments fare better, but accuracy is left to chance.

**Use the function expm1.** This library function returns $e^y-1$ without first rounding $e^y$. The expression $\mathrm{expm1}(-u)+u$ adds two nearly opposite numbers of size $|u|$. The addition is exact for small $u$, but the first number may carry an error of about $2^{-52}|u|$. Relative to $u^2/2$ this is

$$
\frac{2^{-52}|u|}{u^2/2}=\frac{2^{-51}}{|u|}.
$$

One power of $u$ has been gained. At $u=10^{-8}$ the measured error is $1.3\times10^{-8}$, which may suffice for a plot. The cancellation has nevertheless only been moved to smaller arguments: at $u=10^{-17}$ the relative error is again 100%.

**Patch in a short expansion.** For $r=0$, one might use $E_s\approx(V_t/L)u(1-u/6)$ below some switching point and the direct formula above it. The first omitted term, derived below, is $u^2/36$ relative to the leading one. The direct formula has a relative field error of up to about $2^{-52}/u^2$, half that of $g$. The two are equal when

$$
u^4=36\times2^{-52},\qquad u\approx3\times10^{-4}.
$$

Both errors are then about $2.5\times10^{-9}$. Even the best switching point can leave a mismatch of that order, far above rounding level. The series must extend to arguments where the closed form is already safe.

## Removing the cancellation by algebra

The three repairs show what is needed. The terms $1$ and $-u$ of the exponential series must be cancelled on paper, not in the computer. Write

$$
g(u)=\sum_{n=0}^{\infty}\frac{(-u)^n}{n!}+u-1=\sum_{n=2}^{\infty}\frac{(-u)^n}{n!}.
$$

Set $n=k+2$ and use $(-u)^{k+2}=u^2(-u)^k$. Then

$$
g(u)=\frac{u^2}{2}h(u),\qquad
h(u)=\sum_{k=0}^{\infty}\frac{2(-u)^k}{(k+2)!}
=1-\frac u3+\frac{u^2}{12}-\cdots .
$$

Replacing $u$ by $-u$ gives $2g(-u)=u^2h(-u)$. The square root in the field formula now contains the factor $u^2$, whose root is $|u|$, and $\operatorname{sgn}(u)|u|=u$. Therefore

$$
\boxed{E_s=\frac{V_t}{L}\,u\sqrt{h(u)+r\,h(-u)}}
$$

This step does more than shorten the formula. The sign function has gone, the linear behaviour is explicit, and the number under the root is close to $1+r$ instead of close to zero. For $|u|\le1$ there is also no need to form $u^2$, which could underflow.

An integral form shows that the root is always real. Integration by parts gives

$$
\int_0^1(1-t)e^{-ut}dt
=\frac1u-\frac1u\int_0^1e^{-ut}dt
=\frac1u-\frac{1-e^{-u}}{u^2}
=\frac{g(u)}{u^2},
$$

so $h(u)=2\int_0^1(1-t)e^{-ut}dt$. The integrand is positive for $t<1$ and decreases with $u$ for $t>0$; hence $h$ is positive and decreasing. In particular, for $|u|\le1$ its smallest value is $h(1)=2/e$.

Two limits show what the formula contains. For $r=0$, use $\sqrt{1+y}=1+y/2-y^2/8+\cdots$ with $y=-u/3+u^2/12$. The quadratic coefficient is $1/24-1/72=1/36$, and

$$
E_s=\frac{V_t}{L}u\left(1-\frac u6+\frac{u^2}{36}+\cdots\right).
$$

Depletion weakens the screening, so the field grows more slowly than the potential. Accumulation does the opposite.

The second limit is undoped material, $r=1$. There

$$
h(u)+h(-u)=\frac{2(e^u+e^{-u}-2)}{u^2}=\frac{8\sinh^2(u/2)}{u^2},
$$

and the field is $E_s=2\sqrt2\,(V_t/L)\sinh(u/2)$. It is odd in $u$, as equal electron and hole densities require. Its initial slope is $\sqrt2\,V_t/L$, because both carriers screen.

## How many terms, and where to switch

Successive terms of $h$ have the ratio $-u/(k+3)$. Factoring out these ratios gives a nested form that needs neither powers nor factorials:

$$
h(u)=1-\frac u3\left(1-\frac u4\left(1-\frac u5(\cdots)\right)\right).
$$

Let the series contain $K$ terms, $k=0$ to $K-1$. For $|u|\le1$ the omitted terms are bounded by a geometric series with ratio $1/(K+3)$:

$$
|R_K|\le\frac{2}{(K+2)!}\,\frac{1}{1-1/(K+3)}
=\frac{2}{(K+2)!}\,\frac{K+3}{K+2}.
$$

Divide by the minimum $2/e$ to bound the relative error. For $K=17$ the result is about $2.4\times10^{-17}$, below $2^{-53}$. With 16 terms the error at $u=1$ is about $4\times10^{-16}$, which is too large. Seventeen terms are thus the minimum for this interval and this target. The actual truncation error at $|u|=1$ is $2.1\times10^{-17}$, taking the worse sign.

For $|u|>1$ use

$$
h(u)=\frac{2[\mathrm{expm1}(-u)+u]}{u^2}.
$$

The remaining cancellation can be measured by $|e^{-u}-1|/g(u)$, the factor by which a relative error in expm1 is enlarged. At $u=1$ it is $0.632/0.368\approx1.7$; at $u=-1$ it is $1.718/0.718\approx2.4$. It falls as $|u|$ increases. Near zero it grows as $2/|u|$, which is why this branch should not be used there.

The complete evaluation of $h(u)$ is short:

1. If $|u|\le1$, set $s=1$. For $d=18,17,\ldots,3$, replace $s$ by $1-us/d$. Return $s$.
2. Otherwise, return $2[\mathrm{expm1}(-u)+u]/u^2$.

In the first branch an error made at one level is multiplied by at most $1/3$ at the next, so rounding errors do not build up. At 500 logarithmically spaced magnitudes from $10^{-20}$ to $30$, with both signs and $r=0$, $10^{-14}$ and $0.3$, the largest relative difference between the computed field and 60-digit arithmetic was $2.54\times10^{-16}$. Between the sampled points it can be larger, but it remains at the level of a few $10^{-16}$.

That comparison tests the arithmetic, not the first integral. A separate numerical solution of Poisson's equation was therefore made for $u=10^{-8}$, $0.3$, $\pm1$ and $2.5$, with $r=0$ and $0.3$. Its surface slopes agreed with the boxed formula to $5.6\times10^{-11}$ relative.

The accuracy refers to a given $u$. If $u$ is obtained by subtracting two stored potentials near 1 V, each may already be wrong by $1.1\times10^{-16}$ V. One such error changes $u$ by about $4\times10^{-15}$ at room temperature, or $4\times10^{-7}$ of $u=10^{-8}$. A solver that needs small fields should keep the band bending itself as its unknown.

## The derivative needs the same care

A Newton iteration also needs the semiconductor capacitance per area, $C_s=\varepsilon\,dE_s/d\psi_s$, where $\psi_s=uV_t$. Let $G=g(u)+r\,g(-u)$ and $F=\operatorname{sgn}(u)\sqrt{2G}$, so that $E_s=(V_t/L)F$. Differentiating $F^2=2G$ gives

$$
\frac{dF}{du}=\frac{1-e^{-u}+r(e^u-1)}{F}.
$$

The direct quotient is $0/0$ at flat band. At $u=10^{-8}$ with $r=0$ it has a nonzero numerator over a computed zero. Both parts contain a factor $u$, which can again be removed on paper. With $k(u)=(1-e^{-u})/u$ and $k(0)=1$,

$$
C_s=\frac{\varepsilon}{L}\,
\frac{k(u)+r\,k(-u)}{\sqrt{h(u)+r\,h(-u)}} .
$$

Here $k$ is computed as $-\mathrm{expm1}(-u)/u$, which involves no subtraction of nearly equal numbers. At flat band the capacitance is $(\varepsilon/L)\sqrt{1+r}$. For $r=0$ and small $u$, $k\approx1-u/2$ and $h^{-1/2}\approx1+u/6$, so $C_s\approx(\varepsilon/L)(1-u/3)$: depletion lowers the capacitance.

## A 5 nm oxide on silicon

Consider a metal gate, 5 nm of SiO2, and silicon with $10^{17}$ acceptors per cm³ at 300 K. The relative permittivities are 11.7 for silicon and 3.9 for the oxide. With a rough intrinsic density of $10^{10}$ cm⁻³, $r=10^{-14}$, and electrons have no visible effect near flat band.

The thermal voltage is 0.025852 V and $L=12.929$ nm, so the field scale is

$$
\frac{V_t}{L}=\frac{0.025852\ \mathrm V}{12.929\times10^{-7}\ \mathrm{cm}}
=2.000\times10^4\ \mathrm{V/cm}.
$$

At $u=10^{-8}$ the field is $2.000\times10^{-4}$ V/cm; direct evaluation of the hole-only formula, with the electron term left out, returns zero. If that term is kept, the directly computed $g(-u)$ is $-2^{-53}$ at this argument, the quantity under the root is negative, and no field is returned at all. At $u=1$, $\sqrt{h(1)}=\sqrt{2/e}=0.858$ gives $1.715\times10^4$ V/cm, or 0.01715 MV/cm. At $u=-1$ the field is $-2.397\times10^4$ V/cm. The larger magnitude in accumulation follows from the stronger hole screening.

The oxide capacitance is $C_{ox}=0.6906$ µF/cm² and the flat-band semiconductor capacitance is $C_s=0.8013$ µF/cm². In series they give

$$
C=\frac{0.6906\times0.8013}{0.6906+0.8013}=0.3709\ \text{µF/cm}^2 .
$$

Without interface charge that varies with bias, the gate voltage measured from flat band is $\psi_s+\varepsilon E_s/C_{ox}$. At $u=10^{-8}$ this is

$$
2.5852\times10^{-10}\left(1+\frac{0.8013}{0.6906}\right)
=5.585\times10^{-10}\ \mathrm V .
$$

The direct hole-only evaluation omits the oxide drop and returns $2.585\times10^{-10}$ V, which is 54% too small relative to the correct offset. The voltage is minute, but the error in the local relation between gate voltage and surface potential is not.

## What the digits mean in a real device

The doping and oxide thickness are plausible for a silicon transistor, though the oxide is thick compared with the thinnest logic gate dielectrics. Some neglected effects are small here. Fermi statistics lower the near-flat-band field by 0.06% at fixed potential, using a rough valence-band density of states of $3\times10^{19}$ cm⁻³. With a rough acceptor level of 0.045 eV, 6.6% of the bulk acceptors are neutral, yet the field falls by only 0.22%, because acceptor occupation also responds to the potential and contributes to screening. An interface-trap density of $10^{10}$ cm⁻² eV⁻¹ would add 0.20% of $C_s$ if all traps followed the signal; this contribution grows in proportion to the density. Temperature matters more: going from 300 K to 400 K at fixed $\psi_s$ and doping lowers the near-flat-band field by 13.4%, since $L\propto\sqrt T$.

The oxide is not under stress. Its field at $u=1$ is 0.05 MV/cm, against a rough breakdown scale of 10 MV/cm. For a 3 eV barrier and a mass of half the free-electron mass, the tunnelling exponential is about $10^{-27}$.

Two assumptions fail more seriously. Quantum mechanically, the hole density vanishes at a hard oxide wall. For masses of 0.3 and 0.2 free-electron masses, the missing holes correspond to layers 2.0 and 2.4 nm wide. The uncovered acceptors produce fields of about $3.0\times10^3$ and $3.7\times10^3$ V/cm, equivalent to shifts in $u$ of 0.15 and 0.19. This estimate uses a single parabolic mass and does not let the potential readjust. Even so, this flat-band field is about a fifth of the classical field at $u=1$, and vastly larger than the classical field at $u=10^{-8}$. At $u=1$ itself the correction is smaller, because depletion leaves fewer holes to be excluded. In accumulation it is larger for the opposite reason: at $u=-1$ it removes roughly 30% of the classical field at fixed surface potential.

The acceptors are also discrete. A cube of side $L$ contains 0.22 of them on average, and one unscreened charge at distance $L$ produces $7.4\times10^3$ V/cm. The continuum field can therefore represent at most a lateral average, not the field at a chosen point.

The sixteen digits are thus digits of the model, not of the device. They matter because a solver must pass through flat band with a field and a slope that are continuous and consistent. The Boltzmann model itself sets another limit: in accumulation its hole density reaches the rough valence-band density of states when $e^{-u}\approx300$, or $u\approx-5.7$. As that point is approached, the exponential increasingly overestimates the hole density, however accurately it is evaluated, and Fermi statistics should replace it. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
series terms for |u|<=1: 17
relative truncation error at |u|=1: 2.13e-17
worst stable field relative error: 2.54e-16
worst field deviation from Poisson solver: 5.6e-11
grid 2^-53: 1.1102e-16; half grid 2^-54: 5.5511e-17
total-loss threshold in u: 1.0537e-08
smallest direct relative error below it: 1.000
u>0, 2000 samples: zero 2000, negative 0, positive 0
u<0, 2000 samples: zero 1525, negative 317, positive 158
reordered sum, worst relative error: 1.347
worst direct absolute error / 2^-52: 0.986
expm1 form, relative error at u=1e-17: 1.000
u | g true | g direct | rel.err direct | expm1 | series
1e-02 | 4.983375e-05 | 4.983375e-05 | 1.2e-12 | 9.4e-15 | 2.6e-17
1e-04 | 4.999833e-09 | 4.999833e-09 | 2.0e-08 | 6.7e-13 | 3.1e-17
1e-06 | 4.999998e-13 | 5.000445e-13 | 8.9e-05 | 1.6e-10 | 1.5e-16
1e-07 | 5.000000e-15 | 5.107026e-15 | 2.1e-02 | 9.7e-11 | 1.1e-16
1e-08 | 5.000000e-17 | 0.000000e+00 | 1.0e+00 | 1.3e-08 | 1.5e-16
1e-09 | 5.000000e-19 | 0.000000e+00 | 1.0e+00 | 1.5e-07 | 1.3e-16
T: 300 K; N_A: 1e+17 cm^-3; n_i: 1e+10 cm^-3
relative permittivity Si, SiO2: 11.7, 3.9
oxide thickness: 5.0 nm; n0/p0: 1.0e-14
Vt: 0.025852 V; L: 12.929 nm
field scale Vt/L: 1.99956e+04 V/cm
u=1e-08: psi=2.58520e-10 V, E_s=1.99956e-04 V/cm
u=1: psi=2.58520e-02 V, E_s=1.71515e+04 V/cm
u=-1: psi=-2.58520e-02 V, E_s=-2.39661e+04 V/cm
E_s at u=1: 0.01715 MV/cm
direct E_s at u=1e-8: 0.00000e+00 V/cm
C_ox: 0.6906 uF/cm2
flat-band C_s: 0.8013 uF/cm2
flat-band gate capacitance: 0.3709 uF/cm2
gate offset at u=1e-8, stable: 5.58454e-10 V
gate offset at u=1e-8, direct: 2.58520e-10 V
rough N_v: 3e+19 cm^-3; acceptor level: 0.045 eV
Fermi statistics, field change: -0.059 %
neutral acceptors in bulk: 6.63 %
incomplete ionization, field change: -0.220 %
400 K at fixed psi, field change: -13.40 %
hole mass 0.2 m_e: excluded width 2.406 nm, field 3.721e+03 V/cm, u shift 0.186
hole mass 0.3 m_e: excluded width 1.964 nm, field 3.038e+03 V/cm, u shift 0.152
dopants per L^3: 0.216
field of one charge at distance L: 7.363e+03 V/cm
traps at 1e10 cm^-2 eV^-1, C_it/C_s: 0.200 %
oxide field at u=1: 0.0515 MV/cm
tunnelling (3 eV, 0.5 m_e), log10 factor: -27.3
```
